# Apparent mobility of a 50 nm ballistic, nondegenerate channel: test program

```python
# Result under test: a collision-free, nondegenerate 2D channel at small bias
# has the apparent mobility mu_B = q L / sqrt(2 pi m k T).
# Definition: conductance G = q n mu W / L, with the sheet density n taken
# at the top of the barrier and held fixed there as the bias changes.
# L: channel length, W: width, m: effective mass, T: temperature,
# v_T: mean forward velocity of a half-Maxwellian, V: drain bias,
# N: thermal density m k T / (pi hbar^2), spin included, one valley,
# eta: (Fermi level - band edge) / kT.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

q, k_B, hbar, h = const.e, const.k, const.hbar, const.h
mass_ratio, length, temperature = 0.041, 50e-9, 300.0
mass = mass_ratio * const.m_e
kT = k_B * temperature
thermal_voltage = kT / q
to_cm2 = 1e4  # m^2/(V s) to cm^2/(V s)

v_T = np.sqrt(2 * kT / (np.pi * mass))
mu_B = q * length / np.sqrt(2 * np.pi * mass * kT)
N_thermal = mass * kT / (np.pi * hbar**2)


def drift_velocity(bias):
    """Current per width / (q n) at the barrier top, from velocity integrals."""
    unit = np.sqrt(kT / mass)
    drain_weight = np.exp(-bias / thermal_voltage)

    def moment(power, low, high):
        # polar coordinates: speed s in thermal units, direction a
        value, _ = dblquad(
            lambda s, a: s * (s * np.cos(a))**power * np.exp(-s * s / 2),
            low, high, 0.0, 12.0, epsabs=1e-11, epsrel=1e-11)
        return value

    forward = (-np.pi / 2, np.pi / 2)
    backward = (np.pi / 2, 3 * np.pi / 2)
    density = moment(0, *forward) + drain_weight * moment(0, *backward)
    flux = moment(1, *forward) + drain_weight * moment(1, *backward)
    return unit * flux / density


def landauer(density):
    """Mobility, conductance per width and density from Fermi statistics."""
    eta = np.log(np.expm1(density / N_thermal))
    # energy / kT = t^2 removes the square-root edge of the mode count
    occupation, _ = quad(lambda t: 2 * t / (1 + np.exp(t * t - eta)),
                         0, 8, epsabs=0, epsrel=1e-10, limit=200)
    window, _ = quad(lambda t: 2 * t * t / (4 * np.cosh((t*t - eta) / 2)**2),
                     0, 8, epsabs=0, epsrel=1e-10, limit=200)
    modes_scale = np.sqrt(2 * mass * kT) / (np.pi * hbar)
    conductance = 2 * q**2 / h * modes_scale * window
    n_integrated = N_thermal * occupation
    mobility = conductance * length / (q * n_integrated)
    return mobility, conductance, n_integrated


# Finite-bias current law from the two half-populations
biases = [0.010, 0.025, 0.050]
bias_mobilities = []
for bias in biases:
    velocity = drift_velocity(bias)
    law = v_T * np.tanh(bias / (2 * thermal_voltage))
    assert abs(velocity / law - 1) < 1e-7
    bias_mobilities.append(velocity * length / bias)

# Small-bias slope; the cubic term of tanh is about 3e-5 at 0.5 mV
small_bias = 0.0005
mu_slope = drift_velocity(small_bias) * length / small_bias
assert abs(mu_slope / mu_B - 1) < 1e-4

# Quantum mode counting in the dilute limit
mu_dilute, _, n_dilute = landauer(1e-4 * N_thermal)
assert abs(n_dilute / (1e-4 * N_thermal) - 1) < 1e-7
assert abs(mu_dilute / mu_B - 1) < 1e-4

# First degeneracy correction; the remainder is second order in n/N
coefficient = 1 / np.sqrt(2) - 0.5
for ratio in (0.01, 0.02, 0.04):
    mu_test, _, _ = landauer(ratio * N_thermal)
    assert abs(mu_test / mu_B - (1 - coefficient * ratio)) < 0.05 * ratio**2

# Flux-weighted transit time, averaged from its definition
unit_velocity = np.sqrt(kT / mass)
time_sum, _ = quad(lambda v: (length / (v * unit_velocity)) * v
                   * np.exp(-v * v / 2) * 1e12, 0, 12)
flux_sum, _ = quad(lambda v: v * np.exp(-v * v / 2), 0, 12)
transit_time = time_sum / flux_sum * 1e-12
assert abs(transit_time * v_T / length - 1) < 1e-7
apparent_time = mass * mu_slope / q
assert abs(apparent_time * np.pi * v_T / length - 1) < 1e-4

# The numerical claim for a parabolic band, to two significant figures
assert round(mu_slope * to_cm2, -2) == 2600

print(f"mass ratio m/m0: {mass_ratio:.3f}")
print(f"channel length: {length*1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"effective mass: {mass:.4e} kg")
print(f"thermal voltage kT/q: {thermal_voltage*1e3:.3f} mV")
print(f"forward mean velocity v_T: {v_T:.4e} m/s")
print(f"mu_B from formula: {mu_B*to_cm2:.1f} cm^2/(V s)")
print(f"mu_B from formula: {mu_B:.4f} m^2/(V s)")
print(f"mobility from velocity integrals, 0.5 mV: "
      f"{mu_slope*to_cm2:.1f} cm^2/(V s)")
print(f"mobility from Landauer integral, n/N = 1e-4: "
      f"{mu_dilute*to_cm2:.1f} cm^2/(V s)")
print(f"flux-averaged transit time: {transit_time*1e15:.1f} fs")
print(f"apparent time m mu/q: {apparent_time*1e15:.1f} fs")
for bias, mobility in zip(biases, bias_mobilities):
    print(f"nondegenerate mobility at V = {bias*1e3:.0f} mV: "
          f"{mobility*to_cm2:.0f} cm^2/(V s)")
print(f"thermal density N: {N_thermal*1e-4:.3e} cm^-2")
print(f"first degeneracy coefficient: {coefficient:.4f}")
example_density = 1e14
G_example = q * example_density * mu_B / length
print(f"nondegenerate G/W at n = {example_density*1e-4:.0e} cm^-2: "
      f"{G_example:.2f} S/m")
for density in (1e14, 1e15, 1e16):
    mobility, conductance, _ = landauer(density)
    print(f"n = {density*1e-4:.0e} cm^-2: n/N = {density/N_thermal:.4f}, "
          f"R = {mobility/mu_B:.4f}, "
          f"mobility = {mobility*to_cm2:.0f} cm^2/(V s), "
          f"G/W = {conductance:.2f} S/m")
print("tests ok")
```

Output:

```
mass ratio m/m0: 0.041
channel length: 50 nm
temperature: 300 K
effective mass: 3.7348e-32 kg
thermal voltage kT/q: 25.852 mV
forward mean velocity v_T: 2.6571e+05 m/s
mu_B from formula: 2569.5 cm^2/(V s)
mu_B from formula: 0.2570 m^2/(V s)
mobility from velocity integrals, 0.5 mV: 2569.4 cm^2/(V s)
mobility from Landauer integral, n/N = 1e-4: 2569.5 cm^2/(V s)
flux-averaged transit time: 188.2 fs
apparent time m mu/q: 59.9 fs
nondegenerate mobility at V = 10 mV: 2538 cm^2/(V s)
nondegenerate mobility at V = 25 mV: 2386 cm^2/(V s)
nondegenerate mobility at V = 50 mV: 1986 cm^2/(V s)
thermal density N: 4.428e+11 cm^-2
first degeneracy coefficient: 0.2071
nondegenerate G/W at n = 1e+10 cm^-2: 82.34 S/m
n = 1e+10 cm^-2: n/N = 0.0226, R = 0.9953, mobility = 2558 cm^2/(V s), G/W = 81.95 S/m
n = 1e+11 cm^-2: n/N = 0.2259, R = 0.9551, mobility = 2454 cm^2/(V s), G/W = 786.36 S/m
n = 1e+12 cm^-2: n/N = 2.2585, R = 0.6755, mobility = 1736 cm^2/(V s), G/W = 5561.87 S/m
tests ok
```
